\section*{Why a Reactive Baseband Impedance Need Not Unbalance Third-Order Sidebands}

\section{Two numbers with the same length}

Two equal tones drive a transistor, and each third-order sideband is the sum of two currents. One is a direct contribution, equal to $3$ in some unit at both sidebands. The other arises because the device produces a current at the difference frequency, which develops a voltage across the bias network and mixes with the tones again. If the bias network is an inductor, let this second current be $+4j$ at the upper sideband and $-4j$ at the lower. The sums are $3+4j$ and $3-4j$. They are different complex numbers, but both have magnitude $5$.

A spectrum analyser shows equal sidebands, although the baseband impedance is purely reactive and its contribution is larger than the direct one. Now give the direct current a quadrature part, $3+j$. The sums become $3+5j$ and $3-3j$, with magnitudes $5.8$ and $4.2$. The inductor has not changed.

The belief examined here is that a reactive baseband impedance makes the third-order sidebands unequal. It tempts because half of it is right. The two sidebands see the baseband impedance at opposite frequencies, hence as complex conjugates, and a reactance makes those conjugates differ. The complex sidebands then generally differ too. The error lies in passing from different phasors to different magnitudes.

\section{The model}

Let the gate voltage be imposed as
\begin{equation}
v_g=V\cos\omega_1t+V\cos\omega_2t,\qquad \Omega=\omega_2-\omega_1>0 .
\end{equation}
With the time factor $e^{+j\omega t}$, each of the frequencies $\pm\omega_1,\pm\omega_2$ carries the coefficient $c=V/2$. Tone phases $\phi_1,\phi_2$ would multiply the upper sideband by $e^{j(2\phi_2-\phi_1)}$ and the lower by $e^{j(2\phi_1-\phi_2)}$, which leaves the magnitudes alone, so they are set to zero.

The drain current beyond its bias value is $i=J+g_dv_d$, with
\begin{equation}
J=g_1v_g+g_2v_g^2+g_3v_g^3+g_{11}v_gv_d+g_{dd}v_d^2 .
\end{equation}
All coefficients are real: the channel responds instantaneously. The load imposes $v_d=-Zi$ at each frequency. Inserting $i=J+g_dv_d$ gives $v_d(1+g_dZ)=-ZJ$, so
\begin{equation}
v_d=-TJ,\qquad T=\frac{Z}{1+g_dZ}.
\end{equation}
Let $T_1$, $T_2$ and $T_b$ be the values of $T$ near the tones, near their second harmonics and at $+\Omega$. The spacing is assumed small enough that $T_1$ and $T_2$ are the same for all products in their bands. At baseband the values at $+\Omega$ and $-\Omega$ must be kept apart, because these frequencies lie on opposite sides of zero and a reactance changes sign between them. A real circuit has $T(-\Omega)=T_b^*$.

\section{Following the mixing}

To first order the drain voltage is $-g_1T_1c$ at $\omega_2$ and $-g_1T_1^*c$ at $-\omega_1$.

At second order, the component of $J$ at $\Omega$ comes from pairing $\omega_2$ with $-\omega_1$. The square $v_g^2$ contains this pair in two orders and gives $2c^2$. The product $v_gv_d$ gives $-g_1c^2(T_1^*+T_1)=-2g_1c^2\,\mathrm{Re}\,T_1$. The square $v_d^2$ gives $2g_1^2|T_1|^2c^2$. Hence
\begin{equation}
J(\Omega)=2c^2q_b,\qquad
q_b=g_2-g_{11}g_1\mathrm{Re}\,T_1+g_{dd}g_1^2|T_1|^2 .
\end{equation}
The quantity $q_b$ is real even for a reactive $T_1$, because the two tones enter with conjugate factors. At $2\omega_2$ the component at $\omega_2$ pairs with itself, and no conjugate appears:
\begin{equation}
J(2\omega_2)=c^2q_2,\qquad
q_2=g_2-g_{11}g_1T_1+g_{dd}g_1^2T_1^2 .
\end{equation}
The corresponding drain voltages are $v_d(\Omega)=-2q_bT_bc^2$ and $v_d(2\omega_2)=-q_2T_2c^2$.

The upper sideband lies at $2\omega_2-\omega_1$. The cubic term reaches it through three orderings of $(\omega_2,\omega_2,-\omega_1)$ and gives $3g_3c^3$. The second-order drain voltages reach it as $\omega_2+\Omega$ and as $-\omega_1+2\omega_2$. Through $g_{11}v_gv_d$ they contribute
\begin{equation}
g_{11}c\,[v_d(\Omega)+v_d(2\omega_2)],
\end{equation}
and through $g_{dd}v_d^2$, again with two orderings,
\begin{equation}
2g_{dd}\left[(-g_1T_1c)\,v_d(\Omega)+(-g_1T_1^*c)\,v_d(2\omega_2)\right].
\end{equation}
The other second-order voltages, at zero frequency and at $\omega_1+\omega_2$, do not reach this sideband when mixed with a tone. Collecting terms and dividing by $c^3$,
\begin{align}
J_U&=A+BT_b,\\
A&=3g_3-q_2T_2\,(g_{11}-2g_{dd}g_1T_1^*),\\
B&=-2q_b\,(g_{11}-2g_{dd}g_1T_1).
\end{align}
For the lower sideband, at $2\omega_1-\omega_2$, the tones exchange roles. The in-band factors are unchanged, but the baseband voltage is now taken at $-\Omega$:
\begin{equation}
J_L=A+BT_b^* .
\end{equation}
The load voltage of either sideband is $-T_1$ times its source current, so the ratio of the magnitudes is $|J_U|/|J_L|$.

Since $|BT_b|=|BT_b^*|$, the squared magnitudes differ only in their cross terms:
\begin{align}
|J_U|^2-|J_L|^2
&=2\,\mathrm{Re}\,[A^*B(T_b-T_b^*)]\nonumber\\
&=2\,\mathrm{Re}\,[2j\,A^*B]\;\mathrm{Im}\,T_b\nonumber\\
&=-4\,\mathrm{Im}(A^*B)\,\mathrm{Im}\,T_b
=4\,\mathrm{Im}(AB^*)\,\mathrm{Im}\,T_b. \label{split}
\end{align}
The last step uses the fact that $A^*B$ and $AB^*$ are conjugates.

This is the refutation. Within third order, and for loads flat across both the fundamental and the second-harmonic band, a baseband reactance is necessary for unequal magnitudes but not sufficient: $A$ must also have a part in quadrature with $B$. If $B$ is real, which holds when $g_{dd}=0$ or $T_1$ is real, and $A$ is real too, then $J_L=J_U^*$ and the magnitudes agree for every $T_b$. The sign of $A/B$ does not matter, so antiphase serves as well as phase.

The output conductance does not remove the reactance from the argument. Multiplying numerator and denominator of $T_b$ by $1+g_dZ_b^*$ gives
\begin{equation}
\mathrm{Im}\,T_b=\frac{\mathrm{Im}\,Z_b}{|1+g_dZ_b|^2},
\end{equation}
which for finite $Z_b$ vanishes only with $\mathrm{Im}\,Z_b$. It also tends to zero when the reactance becomes very large, since $T_b$ then approaches the real value $1/g_d$.

\section{What the quadrature part does}

Take $B$ real, write $A=A_r+jA_i$ and $T_b=R+jX$, and refer the sidebands to the frequency midway between the tones. They lie at $\pm3\Omega/2$ from it. With $\theta=3\Omega t/2$, their sum is the complex envelope
\begin{equation}
J_Ue^{j\theta}+J_Le^{-j\theta}
=2(A_r+BR)\cos\theta-2BX\sin\theta+2jA_i\cos\theta .
\end{equation}
The real terms are in phase with the driving carrier, the imaginary term in quadrature. The reactance $X$ shifts the in-phase distortion in time relative to the drive envelope. If $A_i=0$, the envelope is a real, time-shifted cosine, and a real modulation has sidebands of equal magnitude. The memory is there, but it sits in the phases. Inequality needs a quadrature distortion that is not shifted in the same way.

In this model $A_i$ comes from the second harmonic. With a resistive fundamental load, a shorted or resistive harmonic termination keeps $A$ real, and a finite reactance in general does not. These loads are the ones seen by the channel current, so they include the drain capacitance. A resistor connected outside that capacitance is not resistive in this sense.

\section{Numbers for a gallium nitride transistor}

Take round parameters in the regime of a GaN transistor of 1~mm gate width, biased at 28~V and 200~mA: $g_1=250$~mS, $g_2=60$~mS/V, $g_3=-2$~mS/V$^2$, $g_d=5$~mS, $g_{11}=2$~mS/V and $g_{dd}=0$. The tones are at 3.50 and 3.51~GHz, each with $V=0.25$~V. The fundamental load is $50~\Omega$, so $T_1=50/1.25=40~\Omega$ and
\begin{equation}
q_b=q_2=60-(2\times10^{-3})(250)(40)=40~\mathrm{mS/V}.
\end{equation}
Then $B=-2(0.040)(0.002)=-1.6\times10^{-4}$~S$^2$/V$^2$. A 500~nH bias coil presents $j31.4~\Omega$ at 10~MHz, which gives $T_b=4.82+30.66j~\Omega$ and $BT_b=-0.77-4.91j$~mS/V$^2$.

\emph{Harmonic shorted.} Here $A=3g_3=-6$~mS/V$^2$, and
\begin{equation}
J_U=-6.77-4.91j,\qquad J_L=-6.77+4.91j\quad\mathrm{mS/V^2}.
\end{equation}
Both magnitudes are 8.36~mS/V$^2$. With $c=0.125$~V, the load amplitude is $2(40)(0.125)^3(8.36\times10^{-3})$~V, or 1.31~mV. Each sideband is 65.6~dB below a tone. The phases of the source currents $J_U$ and $J_L$ are $-144^\circ$ and $+144^\circ$.

\emph{Harmonic terminated in $+j40~\Omega$}, all else fixed. Now $T_2=40j/(1+0.2j)=7.69+38.46j~\Omega$, and
\begin{equation}
A=-6-0.08\,(7.69+38.46j)=-6.62-3.08j~\mathrm{mS/V^2}.
\end{equation}
The sums are $J_U=-7.39-7.98j$ and $J_L=-7.39+1.83j$~mS/V$^2$. Their squared magnitudes are 118.3 and 57.9, so the upper sideband is stronger by 3.1~dB. The difference, 60.4, is what (\ref{split}) gives. A termination of $-j40~\Omega$ reverses the imbalance. Replacing the coil by $30~\Omega$ of resistance removes it, even with the reactive harmonic.

The full nonlinear circuit equation was also solved on a time grid, without expansion in the drive, with the drain shorted at zero frequency and at the third and higher harmonics. At 0.02~V per tone, the complex sidebands in seven cases, one of them with nonzero $g_{dd}$, agreed with the formulas to $8\times10^{-6}$ relative to the predicted values. At 0.25~V the two cases above gave 0.000 and 3.107~dB, against 0.000 and 3.102~dB from the formulas.

Changing the coil separates the belief from the criterion. For 50, 200, 500 and 2000~nH, the shorted harmonic gives 0.000~dB each time. The $+j40~\Omega$ harmonic gives 0.50, 1.85, 3.11 and 1.69~dB. The last value is smaller although the reactance is larger. From 500 to 2000~nH, $\mathrm{Im}\,T_b$ rises from 31 to $90~\Omega$, and the difference of squared magnitudes rises with it by a factor of 2.9. Their sum, which contains $2B^2|T_b|^2$, rises by a factor of 5.3, so the ratio moves back towards one.

\section{Phase, not resistance, is the condition}

Resistive in-band loads are a convenient way to make $A/B$ real, but not the only one. With $g_{dd}=0$, $B$ is real for any $T_1$, and $A$ is real whenever $q_2T_2$ is. A fundamental load of $50+30j~\Omega$ with a harmonic load of $33.7+9.7j~\Omega$ achieves this: both are reactive, yet $A=-8.4$~mS/V$^2$. The third-order imbalance is zero, and the full solution at 0.25~V gives 0.001~dB, a remainder from higher orders. This tuning belongs to the current $J$ as written. A cubic cross term $g_{21}v_g^2v_d$, for example, would add $-g_{21}g_1(2T_1+T_1^*)$ to $A$. That is complex for a reactive load, so the harmonic load would have to be chosen anew.

Conversely, a real $A$ does not suffice if $B$ is complex. Keep the load $50+30j~\Omega$, short the harmonic, and let $g_{dd}=0.02$~mS/V. Then $A=-6$~mS/V$^2$, but $B=(-1.31+0.16j)\times10^{-4}$~S$^2$/V$^2$, and the sidebands differ by 0.84~dB.

Resistive loads do have a further merit: they protect the equality beyond third order. Let $x_{mn}$ be the drain-voltage coefficient at $m\omega_1+n\omega_2$. It satisfies $x_{mn}=-T_{mn}J_{mn}[x]$, where $J$ is built from sums and products with real coefficients and equal, real tone amplitudes. Define $y_{mn}=x_{nm}^*$. Conjugating the equation and exchanging the indices gives
\begin{equation}
y_{mn}=-T_{nm}^*J_{mn}[y].
\end{equation}
If the loads in each radio-frequency band are real and flat, $T_{nm}^*=T_{mn}$ there. At baseband the exchange reverses the frequency, and conjugation restores the original $T$. Thus $y$ solves the same equation as $x$. On the steady state that grows uniquely from zero drive, $y=x$, so the two sidebands are conjugates at any order. The argument covers further real Taylor terms. It also covers linear baseband filters, such as heat flow or trapping, since these obey the same conjugation rule.

\section{Where a real device departs}

The parameters are rough. The quiescent current is high for class~AB operation, and with these small tones the current stays between 110 and 310~mA, so the device never cuts off. The coil is a deliberately poor baseband termination, and the small $g_3$ makes remixing prominent: with $g_3=-20$~mS/V$^2$ the imbalance of 3.1~dB would shrink to 0.07~dB. Static dissipation of 5.6~W with an assumed 15~K/W heats the channel by 84~K; the coefficients are to be read as values at that temperature.

The most serious simplification, among those sized, is the imposed gate voltage. Let the gate charge be $C_0v_g+\tfrac12C_1v_g^2$, with $C_0=1.2$~pF and $C_1=0.2$~pF/V, add a feedback capacitance $C_{gd}=0.1$~pF, and let the source present $R=5~\Omega$ at the second harmonic. With the drain harmonic shorted, current balance at the gate gives a harmonic voltage $hc^2$, where
\begin{equation}
h=-\frac{j\omega C_1/2}{1/R+j\omega(C_0+C_{gd})},\qquad \omega\simeq2\omega_2 .
\end{equation}
It mixes with the gate tone through $2g_2$, and with the drain tone at $-\omega_1$ through $-g_{11}g_1T_1^*$. The addition to $A$ is therefore $h(2g_2-g_{11}g_1T_1^*)$. This turns $A$ from $-6$ into $-6.58-2.04j$~mS/V$^2$ and unbalances the sidebands by 2.2~dB. With $R=0.5~\Omega$ the imbalance is 0.27~dB. Shorting the drain harmonic is thus not enough: $h$ must also be small or nearly real. A good short at the gate harmonic makes it small, though the gate's own series resistance is part of $R$ and limits how good the short can be. An open circuit there, $R\to\infty$, makes it real. That restores the balance only while the gate voltage is still imposed at the sideband frequencies; with $5~\Omega$ in series there as well, 0.16~dB remains. The drain short matters too: with the gate voltage again imposed, 0.1~nH in series with the short gives 0.43~dB.

The capacitances on the drain side have been taken as linear. A voltage-dependent charge enters with a factor $j\omega$, so it makes $A$ and $B$ complex and lies outside the symmetry argument, even for resistive loads. With the $50~\Omega$ load, the harmonic shorted and the gate voltage imposed, a drain--gate capacitance that falls linearly by 1~fF per volt makes the lower sideband stronger by 0.9~dB, and 2~fF per volt by 1.8~dB. The cubic charge term can add to this or cancel it: for $0.1~\mathrm{pF}\,(1+v/30~\mathrm{V})^{-1/2}$ the magnitudes agree to 0.02~dB, although the sidebands are no longer conjugates.

With resistive loads, heat leaves the equality intact, as the symmetry argument requires. With a thermal impedance of $15/\sqrt{1+j\omega\tau}$~K/W at baseband, $\tau=100~\mu$s and a current loss of 0.2\% per kelvin, both sidebands of the shorted case fall by 0.08~dB. The size depends on the assumed time constant: it is 0.24~dB for $\tau=10~\mu$s and 0.73~dB for $1~\mu$s. With a reactive fundamental load the protection is lost: at $50+30j~\Omega$ with the harmonic shorted, heat turns equal sidebands into an imbalance of 0.03~dB for $\tau=100~\mu$s.

Two inferences follow for equal tones, third-order distortion and terminations that are flat across both the fundamental and the second-harmonic band. The spacing must also be small enough that the admittances of the device's own capacitances are flat across these bands: with the baseband shorted, the $5~\Omega$ gate harmonic alone gives 0.006~dB at 10~MHz spacing and 0.06~dB at 100~MHz. Under these conditions, unequal sidebands imply a reactive baseband path, electrical or otherwise. Equal sidebands do not imply its absence, and a linearizer that assumes a memoryless device would miss the opposite phases. One can detect them by measuring the sideband phases relative to the tones. Making the harmonic termination reactive and watching whether the magnitudes separate can also reveal the reactive path; a change from one resistive termination to another may separate nothing. The numerical output below gives the remaining cases.

\section*{Computed values}
\begin{verbatim}
tones 3.50, 3.51 GHz; spacing 10 MHz; drive 0.25 V each
g1 250 mS, g2 60 mS/V, g3 -2 mS/V^2
gd 5 mS, g11 2 mS/V; bias 28 V, 200 mA
coil 500 nH: Zb = j31.42 ohm, Tb = 4.82+30.66j ohm
T1 (50 ohm load) 40.0 ohm; q_b 40.0 mS/V
case 6: Z1 = (50+30j) ohm, Z2 = 33.72+9.71j ohm
case 7: Z1 = (50+30j) ohm, gdd = 0.02 mS/V
case: A [mS/V^2], B [1e-4 S^2/V^2]; U/L [dB] formula, full
 1 harmonic short: -6.000+0.000j, -1.600+0.000j; 0.000, 0.000
 2 harmonic 50: -9.200+0.000j, -1.600+0.000j; 0.000, 0.000
 3 harmonic +j40: -6.615-3.077j, -1.600+0.000j; 3.102, 3.107
 4 harmonic -j40: -6.615+3.077j, -1.600+0.000j; -3.102, -3.107
 5 as 3, base 30 ohm: -6.615-3.077j, -1.600+0.000j; 0.000, 0.000
 6 reactive, A real: -8.400+0.000j, -1.555+0.000j; 0.000, 0.001
 7 A real, B complex: -6.000+0.000j, -1.311+0.157j; 0.835, 0.835
largest relative formula error at 0.02 V: 7.8e-06
case 1 J/c^3 upper -6.769-4.912j, lower -6.769+4.912j mS/V^2
case 1 phases: -144.03, 144.03 deg
case 1 drain: tone 2.497 V, lower 1.307 mV, upper 1.307 mV
  relative to upper tone: -65.62, -65.62 dBc
case 3 drain: tone 2.497 V, lower 1.189 mV, upper 1.700 mV
  relative to upper tone: -66.44, -63.34 dBc
coil [nH]: U/L [dB] with harmonic short, +j40 ohm
 50: 0.000, 0.503
 200: 0.000, 1.847
 500: 0.000, 3.107
 2000: 0.000, 1.686
neglected effect: U/L [dB] with harmonic short, +j40 ohm
 none: 0.000, 3.107
 load dispersion: 0.045, 3.031
 self-heating: 0.000, 3.207
 trapping: 0.000, 3.157
 more Taylor terms: 0.000, 1.714
 same, load 50+j30: 0.989, 2.441
 channel 50 K hotter: 0.000, 2.982
 gate harmonic 5 ohm: 2.156, 6.498
 gate harmonic 0.5 ohm: 0.268, 3.574
short with 0.1 nH lead: U/L 0.429 dB
gate 5 ohm, drain short: A = -6.583-2.035j mS/V^2
heating shifts case 1 sidebands by -0.078 dB
dispersion model: centre 3.6 GHz, Q 3
static channel rise 84 K at 15 K/W
drain voltage 22.9 to 33.0 V; current 110 to 310 mA
doubling time grid shifts case 3 by 1.9e-11 dB
\end{verbatim}
